Domain size and dislocation density from the restricted second moment of a diffraction line

The second moment of a line profile, taken over a window of half-width q, grows with q in two ways: linearly, through the finite size of the scattering domains, and logarithmically, through dislocations. We derive both coefficients. At each "Predict", work out an answer before reading on.

Conventions and premises

The reflection has the reciprocal-lattice vector g n, where n is a unit vector and g = 2 sin θ₀/λ, with Bragg angle θ₀ and wavelength λ. The scattering vector is g n + w. The profile I(q) is the intensity integrated over the components of w normal to n and normalised to unit area. Along n,

q = w·n = 2(sin θ − sin θ₀)/λ.

The restricted second moment is

M₂(q) = ∫ q′² I(q′) dq′, taken from −q to q.   (1)

P1. Scattering is kinematic, |w| ≪ g, and the profile contains no background or instrumental broadening.

P2. The crystal consists of convex domains whose intensities add. The displacement field u is statistically homogeneous and independent of the domain boundaries.

P3. The strain comes from straight perfect dislocations in a linear elastic continuum. Their length per volume is ρ and their Burgers vectors have length b.

P4. The lines can be enclosed in non-overlapping tubes of a radius r₁. Within a tube the strain is the line's own field plus a bounded part; outside the tubes it is bounded. The positions of the lines are otherwise arbitrary.

P5. The real part of the Fourier coefficient A(L), defined below, is smooth for L ≠ 0 and decays, with its derivatives, integrably at large |L|. The remainder of its expansion at L = 0 beyond order L² adds to the profile a term O(|q|^(−3−δ)) with some δ > 0.

Step 1. From amplitude to Fourier coefficient

By P1 the amplitude of a domain is proportional to the integral of exp[−2πi(w·X + g n·u(X))] over the positions X in it. The intensity is therefore a double integral over pairs of points.

Predict: which pairs survive the integration over the transverse components of w?

That integration gives a delta function of the transverse separation. The two points thus lie in one column parallel to n, a distance L apart, and

I(q) = ∫ A(L) exp(−2πiqL) dL,   A(L) = A_S(L) A_D(L).   (2)

Here A_S is the fraction of points X whose partner X + Ln lies in the same domain, and

A_D(L) = ⟨exp(−iΦ)⟩,   Φ = 2πg n·[u(X + Ln) − u(X)].

The average factorises by P2, and A(0) = 1 gives unit area. Since A(−L) is the complex conjugate of A(L), the even part of the profile, I_e(q) = [I(q) + I(−q)]/2, is the transform of Re A. The odd part cancels in (1), so Re A is all we need.

Step 2. The size factor

Let p(t) dt be the fraction of the projected area occupied by columns of length between t and t + dt, with p continuous at t = 0. The area-weighted mean length is ⟨L⟩_A = ∫ t p(t) dt.

Predict: does the initial slope of A_S depend on the shape of p?

A column of length t > |L| holds partnered points over a length t − |L|. Hence A_S is the integral of (t − |L|) p(t)/⟨L⟩_A over t > |L|. Write it as the integral over all t minus the part below |L|:

A_S = 1 − |L|/⟨L⟩_A + (1/⟨L⟩_A) ∫₀^|L| (|L| − t) p(t) dt
    = 1 − |L|/⟨L⟩_A + BL² + o(L²),   (3)

with B = p(0)/(2⟨L⟩_A). The slope is fixed by the mean length, whatever the shape of p.

Step 3. The distortion factor

Take polar coordinates r, φ in the plane normal to a dislocation. By P3 its strain along n has the form

ε = b K(φ)/(2πr),

where K depends on the elastic constants and on the directions of the line, the Burgers vector and n. Define the contrast factor

C = (1/π) ∫₀^2π K² dφ.   (4)

The phase Φ is 2πg times the integral of the total strain along the segment L. The jump of u by a Burgers vector adds a multiple of 2π and drops out. We need 1 − Re A_D = ⟨1 − cos Φ⟩ at small L.

Predict: which region gives the leading term, the neighbourhood of a line, the rest of its tube, or the space between tubes?

Fix a number m ≫ 1 and take m|L| < r₁. The volume fraction of an element of the tubes is ρ r dr dφ.

For r < m|L| the volume fraction is πρm²L², and 1 − cos Φ lies between 0 and 2. The contribution is of order L².

Outside the tubes the strain is bounded, so Φ is of order L. The contribution is again of order L².

For m|L| < r < r₁,

Φ = g b K L/r + O(L) + O(L²/r²),   1 − cos Φ = Φ²/2 + O(Φ⁴).

The square of the first term contributes

(ρ/2) g²b²L² ∫ K² dφ ∫ dr/r = (π/2) g²b²C ρ L² ln[r₁/(m|L|)].

The corrections go as L², L²/r, L³/r³ and L⁴/r⁴, or are of higher order. Integrated with r dr between these limits, each is of order L², without a logarithm. The middle region therefore leads.

As L → 0, the terms from close to the line become L² times integrals over r/|L|, and the distant ones become L² times integrals independent of L. For C > 0 we absorb their sum into a length R:

Re A_D = 1 − ΛρL² ln(R/|L|) + o(L²),   Λ = (π/2) g²b²C.   (5)

Families of lines with different directions add their tubes, so C is then the mean weighted by line length. The fields of the neighbours entered through the bounded strains of P4. They change R and leave Λρ untouched.

Multiplying (3) by (5) gives a cross term |L|³ ln|L|, which is o(L²). Thus

Re A = 1 − |L|/⟨L⟩_A + ΛρL² ln(|L|/R) + BL² + o(L²).   (6)

Step 4. The tails

Predict: which terms of (6) produce a tail at large |q|, and does R survive?

Under P5, Lighthill's theorem on the asymptotics of Fourier transforms applies. Each term singular at L = 0 contributes its own transform, evaluated with a damping factor exp(−η|L|) that is removed afterwards. For k = 2π|q|, Euler's gamma integral gives

∫₀^∞ Lˢ exp(−ηL) cos(kL) dL = Γ(s + 1) Re (η − ik)^(−s−1).

As η → 0, the last factor tends to −sin(πs/2)/k^(s+1). Counting both signs of L, the transform of |L|ˢ is

T(s) = −2Γ(s + 1) sin(πs/2)/(2π|q|)^(s+1).   (7)

For s = 0 and s = 2 the sine vanishes, so the terms 1 and BL² give no tail. For s = 1,

T(1) = −1/(2π²q²).

The term L² ln(|L|/R) is the derivative of R^(2−s) |L|ˢ with respect to s at s = 2. Its transform is the same derivative of R^(2−s) T(s). Because sin π = 0, the one surviving term is that in which the sine is differentiated:

−2Γ(3) (π/2) cos π/(2π|q|)³ = 1/(4π²|q|³).

The length R has dropped out. Inserting both transforms in (6),

I_e(q) = 1/(2π²⟨L⟩_A q²) + Λρ/(4π²|q|³) + O(|q|^(−3−δ)).   (8)

Step 5. The moment

Predict: how does each term of (8) grow after multiplication by q² and integration?

Write (1) as twice the integral of q′² I_e from 0 to q, and split it at a fixed q₀ in the tail. The part below q₀ is a constant. Above q₀, the first term of (8) gives (q − q₀)/(π²⟨L⟩_A) and the second gives (Λρ/(2π²)) ln(q/q₀). The integral of the remainder converges, differing from its limit by O(q^(−δ)). Collecting the constants,

M₂(q) = q/(π²⟨L⟩_A) + const + (Λρ/(2π²)) ln(q/q₀) + O(q^(−δ)).   (9)

This is the result, valid under P1 to P5 as a large-q expansion within q ≪ g. The coefficient of q gives the mean column length, and that of ln q gives Λρ. At fixed ρ and C neither depends on the arrangement of the dislocations, which enters the constant and the remainder. A different choice of q₀ changes the constant and neither coefficient.

Step 6. Separating the two terms

Predict: how many windows are needed to find both ⟨L⟩_A and ρ?

Without its remainder, (9) has three unknowns, so take the three half-widths Q, 2Q and 4Q. The differences

Δ₁ = M₂(2Q) − M₂(Q) = Q/(π²⟨L⟩_A) + Λρ ln 2/(2π²),
Δ₂ = M₂(4Q) − M₂(2Q) = 2Q/(π²⟨L⟩_A) + Λρ ln 2/(2π²)

are free of the constant. Solving them,

⟨L⟩_A = Q/[π²(Δ₂ − Δ₁)],   ρ = 2π²(2Δ₁ − Δ₂)/(Λ ln 2).   (10)

Illustration: a model of a tensile-deformed Cu crystal

Let the tensile axis be [100]. Slip along the two ⟨110⟩ directions normal to it has zero resolved shear stress. We assume screw dislocations with Burgers vectors (a/2)⟨110⟩, shared equally among the other four directions; a is the lattice parameter. Then g²b² = (h² + k² + l²)/2 for the line hkl, which is 2 for 200 and 4 for 220.

For a screw along z = [110], take x = [001] and y = [1 −1 0]. All three coordinate planes are mirror planes, so a displacement u(x, y) along z produces the two shear stresses C₄₄ ∂u/∂x and C′ ∂u/∂y, with C′ = (C₁₁ − C₁₂)/2. Equilibrium requires C₄₄ ∂²u/∂x² + C′ ∂²u/∂y² = 0. The solution that gains b in one circuit is

u = (b/2π) arctan(κy/x),   κ = √(C₄₄/C′).

The strain along n is n_z(n_x ∂u/∂x + n_y ∂u/∂y), so

K = κ n_z (n_y cos φ − n_x sin φ)/(cos²φ + κ² sin²φ).

Over one turn, cos²φ and sin²φ divided by the squared denominator integrate to π/κ and π/κ³, and the mixed term integrates to zero. Equation (4) becomes

C = n_z² (κ n_y² + n_x²/κ).

For 200, all four families have n_x = 0 and n_y² = n_z² = 1/2, so C = κ/4. For 220, two families have C = 0 and two have n_x² = 1/2 and n_y² = n_z² = 1/4, so the mean is C = κ/32 + 1/(16κ).

The compiled room-temperature values listed by Blaschke are C₁₁ = 168.3 GPa, C₁₂ = 121.2 GPa and C₄₄ = 75.7 GPa. They give κ = 1.79 and

200: C = 0.448, Λ = 1.41
220: C = 0.0909, Λ = 0.571

Now assume ρ = 2 × 10¹⁴ m⁻² and, for both lines, an exponential distribution p with ⟨L⟩_A = 1000 nm, for which (3) gives A_S = exp(−|L|/⟨L⟩_A). Assume also the distortion factor

A_D = exp[−(ΛρL²/2) ln(1 + R²/L²)],

which has the expansion (5). Two assumed lengths, R = 100 nm and R = 1000 nm, stand for two arrangements. We take Q = 0.1 nm⁻¹; with an assumed a = 0.36 nm, 4Q is the fraction 0.072 of g for 200.

Inserting (2) in (1) and integrating over q′ first gives, with v = 2πqL,

M₂(q) = (2q²/π) ∫₀^∞ A(v/(2πq)) [(v² − 2) sin v + 2v cos v]/v³ dv.

We evaluate this numerically with the full model coefficient and then apply (10).

Predict: what does the larger R do to the three moments, and to the recovered density?

The moments at Q, 2Q and 4Q, in nm⁻², are

200, R = 100 nm: 5.565 × 10⁻⁵, 7.588 × 10⁻⁵, 1.061 × 10⁻⁴
200, R = 1000 nm: 8.826 × 10⁻⁵, 1.086 × 10⁻⁴, 1.389 × 10⁻⁴
220, R = 100 nm: 2.862 × 10⁻⁵, 4.282 × 10⁻⁵, 6.712 × 10⁻⁵
220, R = 1000 nm: 4.188 × 10⁻⁵, 5.611 × 10⁻⁵, 8.043 × 10⁻⁵

and the recovered parameters of the model are

200, R = 100 nm: ⟨L⟩_A = 1012 nm, ρ = 2.07 × 10¹⁴ m⁻²
200, R = 1000 nm: ⟨L⟩_A = 1023 nm, ρ = 2.12 × 10¹⁴ m⁻²
220, R = 100 nm: ⟨L⟩_A = 1003 nm, ρ = 2.04 × 10¹⁴ m⁻²
220, R = 1000 nm: ⟨L⟩_A = 1005 nm, ρ = 2.07 × 10¹⁴ m⁻²

For 200, the larger R raises M₂ by 3.26 × 10⁻⁵ nm⁻² at Q and by 3.28 × 10⁻⁵ nm⁻² at 4Q. This nearly constant shift cancels from the differences in (10), up to the remainder of (9). Over the four cases, that remainder makes the recovered size depart from its input by at most 2.3% and the density by at most 6.0%. Doubling Q for the 200 line with the larger R lowers the departure of the density from 6.0% to 2.2%.